# Thermal rates for bond-vibration decay into k equal-energy phonons

## What goes wrong with a fixed lifetime

Suppose a Si-H bending vibration at a Si/SiO$_2$ interface lives 10 ps in the cold, and this value is used at 400 K. If the vibration decays by emitting two phonons of 0.040 eV, its decay rate at 400 K is too low by a factor of 2.1.

Correcting the downward rate alone creates a second error. If the upward rate is still the cold decay rate times the Boltzmann factor, the ratio of upward to downward rate becomes $0.098/2.12=0.046$ instead of 0.098. That is nearly the ratio for 300 K, so the bond would settle about 100 K colder than the lattice it is in contact with. When the downward rate is corrected, the upward rate must be corrected with it, so that their ratio stays equal to the Boltzmann factor.

## The model

The bond vibration has angular frequency $\omega_0$ and lowering operator $a$. The bath modes have frequencies $\omega_j$ and lowering operators $b_j$. The coupling is

$$H'=\lambda(a+a^\dagger)B^k,\qquad B=\sum_j g_j(b_j+b_j^\dagger),$$

where $\lambda$ is an energy and the $g_j$ are real and dimensionless. The assumptions are:

- The bath is harmonic and in equilibrium at temperature $T$.
- The coupling is weak, so that lowest order in $\lambda$ suffices.
- The coupled modes lie in a narrow band around $\Omega=\omega_0/k$.
- $\lambda$, $g_j$ and all frequencies are independent of $T$.

"Identical phonons" here means phonons of equal frequency. They may belong to one mode or to many. With

$$x=\frac{\hbar\Omega}{k_BT},\qquad n=\frac{1}{e^x-1},$$

the result to be derived is

$$\Gamma_\downarrow=\Gamma_0(1+n)^k,\qquad \Gamma_\uparrow=\Gamma_0n^k .$$

These are the rates for $1\to0$ and $0\to1$, and $\Gamma_0$ is the decay rate at $T=0$.

## Golden rule and energy selection

Let $|m\rangle$ be a bath state with occupations $m_j$, thermal probability $p_m$ and total frequency $W_m=\sum_j m_j\omega_j$. The bond matrix element is $\langle0|a+a^\dagger|1\rangle=1$. The golden rule contains $2\pi/\hbar$ and a delta function of energy. Since $\delta(\hbar\omega)=\delta(\omega)/\hbar$,

$$\Gamma_\downarrow=\frac{2\pi\lambda^2}{\hbar^2}\sum_{m,m'}p_m|\langle m'|B^k|m\rangle|^2\,\delta(\omega_0-W_{m'}+W_m).$$

For $\Gamma_\uparrow$ the delta function is $\delta(\omega_0+W_{m'}-W_m)$, because the bath now supplies the energy.

Each term of $B^k$ is a product of $k$ creation or annihilation operators. If $r$ of them annihilate, the bath gains about $(k-2r)\hbar\Omega$. If the band reaches from $\Omega-\Delta$ to $\Omega+\Delta$, the frequency gained is at most

$$(k-r)(\Omega+\Delta)-r(\Omega-\Delta)=(k-2r)\Omega+k\Delta .$$

For $r\ge1$ this stays below $k\Omega$ when $k\Delta<2\Omega$. In such a band, decay therefore selects $r=0$. With $A=\sum_jg_jb_j$, the operator $B^k$ may be replaced by $(A^\dagger)^k$ for decay and, by the same argument, by $A^k$ for excitation.

## One mode: where the power comes from

For a single mode with fixed occupation $m$,

$$(b^\dagger)^k|m\rangle=\sqrt{(m+1)(m+2)\cdots(m+k)}\;|m+k\rangle .$$

The squared element is not $k!(1+m)^k$. For $m=1$ and $k=2$ it is $2\cdot3=6$, whereas $2!\,(1+1)^2=8$. The power law appears after the thermal average.

Set $q=e^{-x}$, so that $p_m=(1-q)q^m$. Differentiating the geometric series $\sum_l q^l=1/(1-q)$ $k$ times gives

$$\sum_{m=0}^{\infty}\frac{(m+k)!}{m!}q^m=\frac{k!}{(1-q)^{k+1}} .$$

Multiply by $1-q$ and use $1+n=1/(1-q)$:

$$\langle b^k(b^\dagger)^k\rangle=\frac{k!}{(1-q)^k}=k!(1+n)^k .$$

For absorption the squared element is $m!/(m-k)!$, with $m\ge k$. Putting $m=l+k$ extracts a factor $q^k$ and leaves the same sum:

$$\langle(b^\dagger)^kb^k\rangle=q^k\,k!(1+n)^k=k!\,n^k,$$

because $n=q(1+n)$.

## Many modes: where the factorial goes

Now let $k_j$ quanta go into mode $j$, with $\sum_jk_j=k$. In $(A^\dagger)^k$ this outcome has the multinomial coefficient $k!/\prod_jk_j!$. From a given initial state, different sets $\{k_j\}$ lead to different final states, so their probabilities add. The modes are thermally independent, so the one-mode average applies to each. The thermal weight of one set is

$$\left(\frac{k!}{\prod_jk_j!}\right)^2\prod_jg_j^{2k_j}k_j!(1+n_j)^{k_j}
=k!\,\frac{k!}{\prod_jk_j!}\prod_j\left[g_j^2(1+n_j)\right]^{k_j},$$

where $n_j$ is the Bose occupation at $\omega_j$. The remaining multinomial coefficient counts the ordered lists $(j_1,\ldots,j_k)$ that give this set. The sum over sets is therefore $k!$ times a free sum over ordered lists.

Define $J(\omega)=\sum_jg_j^2\delta(\omega-\omega_j)$ and write $n(\omega)$ for the Bose occupation. Then

$$\Gamma_\downarrow=\frac{2\pi\lambda^2}{\hbar^2}k!\int\prod_{i=1}^k d\omega_i\,J(\omega_i)[1+n(\omega_i)]\;\delta\Big(\omega_0-\sum_i\omega_i\Big).$$

The upward rate has $n(\omega_i)$ in place of $1+n(\omega_i)$. In a narrow band the occupations equal $n$ and leave the integral:

$$\Gamma_0=\frac{2\pi\lambda^2}{\hbar^2}k!\int\prod_{i=1}^k d\omega_i\,J(\omega_i)\;\delta\Big(\omega_0-\sum_i\omega_i\Big).$$

This gives both rates. The $k!$ belongs to $\Gamma_0$ and cancels from every comparison of temperatures.

An irreversible rate needs $J$ to be a continuum. A single discrete mode would exchange energy with the bond back and forth. The band must thus be wide compared with the decay rate, but narrow enough for the product of thermal factors to stay nearly constant across it. A width small compared with $\Omega/\sqrt k$ suffices, because $x^2n(n+1)\le1$ limits the band correction derived below.

## Detailed balance and unequal phonons

For each phonon, $n(\omega_i)/[1+n(\omega_i)]=e^{-\hbar\omega_i/k_BT}$. The delta function fixes the sum of the frequencies, so

$$\prod_i\frac{n(\omega_i)}{1+n(\omega_i)}=e^{-\hbar\sum_i\omega_i/k_BT}=e^{-\hbar\omega_0/k_BT}.$$

This factor is common to the whole integrand. Hence $\Gamma_\uparrow/\Gamma_\downarrow=e^{-\hbar\omega_0/k_BT}$ even when the phonons are unequal. The thermal factor $(1+n)^k$ itself does depend on equal sharing.

To see how, let $f(x)=\ln(1+n)=-\ln(1-e^{-x})$. Then

$$f'=-\frac{e^{-x}}{1-e^{-x}}=-n,\qquad f''=-\frac{dn}{dx}=n(n+1)>0 .$$

The function is convex, so at fixed total energy equal sharing gives the smallest product of factors $1+n(\omega_i)$.

For a Gaussian $J$ centred at $\Omega$, let $s$ be its standard deviation expressed as an energy. Let $\epsilon_i$ be the deviation of phonon $i$ from $\hbar\Omega$. The delta function imposes $\sum_i\epsilon_i=0$, so the term linear in $\epsilon_i$ vanishes. One of the $k$ independent Gaussian directions is removed, which leaves $\langle\sum_i\epsilon_i^2\rangle=(k-1)s^2$. To second order, the downward rate is multiplied by

$$1+\frac{k-1}{2}\,n(n+1)\left(\frac{s}{k_BT}\right)^2 .$$

Detailed balance gives the upward rate the same factor.

## Cold and hot limits

When $x\gg1$, $n\approx e^{-x}$, and

$$\Gamma_\downarrow\approx\Gamma_0(1+ke^{-x}),\qquad \Gamma_\uparrow\approx\Gamma_0e^{-kx}.$$

Decay survives at $T=0$ as spontaneous emission. Excitation dies out, because the bath must supply the whole bond quantum. Since $kx=\hbar\omega_0/k_BT$, the exponential is the same for every $k$ at a given bond quantum.

When $x\ll1$, $n\approx1/x-1/2$ and $1+n\approx1/x+1/2$. If also $kx\ll1$, both rates approach $\Gamma_0(k_BT/\hbar\Omega)^k$. Their difference grows more slowly:

$$\Gamma_\downarrow-\Gamma_\uparrow\approx\Gamma_0\left[\left(\frac1x+\frac12\right)^k-\left(\frac1x-\frac12\right)^k\right]\approx k\Gamma_0\left(\frac{k_BT}{\hbar\Omega}\right)^{k-1}.$$

For $k=1$ the difference is $\Gamma_0$ at every temperature, since $(1+n)-n=1$.

## Relaxation of the whole ladder

In a harmonic bond $|\langle v-1|a|v\rangle|^2=v$. The rate for $v\to v-1$ is then $v\Gamma_\downarrow$, and for $v\to v+1$ it is $(v+1)\Gamma_\uparrow$. Averaging over the level populations,

$$\frac{d\langle v\rangle}{dt}=\Gamma_\uparrow(\langle v\rangle+1)-\Gamma_\downarrow\langle v\rangle
=-(\Gamma_\downarrow-\Gamma_\uparrow)\langle v\rangle+\Gamma_\uparrow .$$

The mean excitation relaxes with time constant $1/(\Gamma_\downarrow-\Gamma_\uparrow)$. This is longer than $1/\Gamma_\downarrow$, because the upward rate grows with $v$. If it were $\Gamma_\uparrow$ from every level, the term $\Gamma_\uparrow\langle v\rangle$ would be absent and the time constant would be exactly $1/\Gamma_\downarrow$. The stationary value is

$$\bar v=\frac{\Gamma_\uparrow}{\Gamma_\downarrow-\Gamma_\uparrow}=\frac{1}{e^{\hbar\omega_0/k_BT}-1},$$

the Bose occupation at the bond frequency.

## Higher orders in the phonon coordinate

A real interaction also contains terms such as $Q^{k+2}$, with $Q=b+b^\dagger$. They can emit $k+1$ phonons and absorb one. Their size can be found for one mode if $B^k$ is replaced by $e^{gQ}$.

Let $Q(t)=be^{-i\Omega t}+b^\dagger e^{i\Omega t}$. The commutator of $gQ(t)$ and $gQ$ is the number $g^2(e^{-i\Omega t}-e^{i\Omega t})$, so

$$e^{gQ(t)}e^{gQ}=e^{\alpha b^\dagger+\beta b}\,e^{g^2(e^{-i\Omega t}-e^{i\Omega t})/2},$$

with $\alpha=g(1+e^{i\Omega t})$ and $\beta=g(1+e^{-i\Omega t})$. Next, $e^{\alpha b^\dagger+\beta b}=e^{\alpha\beta/2}e^{\alpha b^\dagger}e^{\beta b}$. The one-mode absorption average gives

$$\langle e^{\alpha b^\dagger}e^{\beta b}\rangle=\sum_l\frac{(\alpha\beta)^l}{(l!)^2}\,l!\,n^l=e^{\alpha\beta n}.$$

Since $\alpha\beta=g^2(2+e^{i\Omega t}+e^{-i\Omega t})$, collecting the exponents yields

$$\langle e^{gQ(t)}e^{gQ}\rangle=\exp\left\{g^2\left[2n+1+(n+1)e^{-i\Omega t}+ne^{i\Omega t}\right]\right\}.$$

The coefficient of $e^{-ik\Omega t}$ is the thermal weight for giving $k$ quanta to the bath:

$$w_k=e^{g^2(2n+1)}\sum_{r=0}^\infty\frac{[g^2(n+1)]^{k+r}(g^2n)^r}{(k+r)!\,r!}.$$

At $T=0$ this is $e^{g^2}g^{2k}/k!$. Dividing by it,

$$\frac{w_k(T)}{w_k(0)}=(1+n)^ke^{2g^2n}\left[1+\frac{g^4n(n+1)}{k+1}+\cdots\right].$$

The simple law thus holds when both $g^2n$ and $g^4n(n+1)$ are small.

## A Si-H bending vibration

Take a bond quantum of 0.080 eV, $k=2$ phonons of 0.040 eV, and a low-temperature lifetime of 10 ps, so $\Gamma_0=1.0\times10^{11}$ s$^{-1}$. These are rough values.

At 400 K, $k_BT=0.03447$ eV and $x=0.040/0.03447=1.16$, which gives $n=0.456$. Therefore

$$\Gamma_\downarrow=10^{11}(1.456)^2=2.12\times10^{11}\ \text{s}^{-1},$$

$$\Gamma_\uparrow=10^{11}(0.456)^2=2.08\times10^{10}\ \text{s}^{-1}.$$

Their ratio is 0.098, equal to $e^{-0.080/0.03447}$. The same steps at three temperatures give:

| $T$ (K) | $n$ | $1/\Gamma_\downarrow$ (ps) | $\Gamma_\uparrow$ (s$^{-1}$) | relaxation of $\langle v\rangle$ (ps) |
|---|---|---|---|---|
| 77 | 0.0024 | 9.95 | $5.8\times10^5$ | 9.95 |
| 300 | 0.270 | 6.20 | $7.3\times10^9$ | 6.49 |
| 400 | 0.456 | 4.71 | $2.1\times10^{10}$ | 5.23 |

From 77 to 400 K the decay rate about doubles, while the upward rate grows by more than four orders of magnitude.

The assumed $k$ matters greatly. With the bond quantum and $\Gamma_0$ held fixed, the downward factor at 300 K is 1.61 for $k=2$, 3.75 for $k=3$ and 11.9 for $k=4$. More phonons means softer phonons, which have larger occupations, and a higher power as well.

## What the model leaves out at 400 K

**Unequal sharing** is the largest correction to the thermal factor among those estimated here. If the quantum splits into 0.060 and 0.020 eV, the factor is 2.75 instead of 2.12, or 30% above the equal pair. This pair is only an example: 0.064 and 0.016 eV give 3.19, or 50% more. The actual factor is an average over all allowed pairs, and by convexity 2.12 is its lower bound for two-phonon decay.

**Band width** matters less. For $s=0.005$ eV, the Gaussian formula gives

$$\tfrac12(0.456)(1.456)(0.005/0.03447)^2=0.0070,$$

an increase of 0.7%. The level width $\hbar\Gamma_\downarrow=1.4\times10^{-4}$ eV is 2% of the two-phonon band width $\sqrt2\,s=0.0071$ eV, so a golden-rule rate is reasonable.

**Higher coupling orders** can be sized with a coupling that varies as $e^{-u/L}$, where $u$ is the displacement of a silicon atom and $L=0.05$ nm is a chosen range. The zero-point amplitude for mass $M=28.09$ u is $\sqrt{\hbar/2M\Omega}=0.0043$ nm. Then $g^2=(0.0043/0.05)^2=0.0074$, and $2g^2n$ gives an increase of 0.7% from this one mode. Softer lattice modes also move the atom and can raise the increase to a few per cent. The sign and size belong to the exponential form. A coupling $\cos(u/L)$ replaces $g^2$ by $-g^2$ and gives a decrease of 0.7% instead.

**Bond anharmonicity** spoils the equal spacing of the ladder. In thermal equilibrium the levels $v\ge2$ hold only about 1% of the population, but they carry about a fifth of $\langle v\rangle$. The relaxation time of $\langle v\rangle$ therefore depends on them. If anharmonicity shut them out entirely, two levels would remain, and the time would be $1/(\Gamma_\downarrow+\Gamma_\uparrow)=4.3$ ps instead of 5.2 ps. In a strongly pumped bond the higher levels hold more of the population and matter more.

## Beside a real interface

The quantum of 0.080 eV is typical of Si-H bending, and 0.040 eV lies within the phonon spectrum of silicon. The lifetime of 10 ps is an order-of-magnitude choice and scales all the rates. The Si-H stretching quantum, roughly 0.25 eV, is too large for two silicon phonons, whose energies end near 0.064 eV, so the $k=2$ numbers do not apply to it. The oxide has vibrations well above 0.064 eV, so at this interface $k=2$ is an assumption for the bend as well. Decay into a single oxide quantum is not excluded by energy, and its factor at 400 K would be only 1.11. A real interface offers many phonon pairs, which breaks the assumption of equal sharing. For the 0.060 and 0.020 eV pair, with $\Gamma_0$ unchanged, the decay time at 400 K falls from 4.7 to 3.6 ps.

A working transistor can also break the assumption that the lattice alone excites the bond. For a current density $j$ and an excitation cross-section $\sigma$ per carrier, a first estimate of the electronic rate is $\sigma j/e$, which counts only the drift flux. At $j=10$ MA/cm$^2$ it equals the phonon rate at 400 K when

$$\sigma=\frac{e\Gamma_\uparrow}{j}=0.033\ \text{nm}^2 .$$

This value is an order of magnitude only. What excites the bond is the density of carriers above 0.080 eV times their speed, including random motion, and for hot or slowly drifting carriers this flux can exceed $j/e$ several times, which lowers the matching cross-section by the same factor. Well below the matching value the phonons dominate the step $0\to1$. Well above it the carriers do. If they are hotter than the lattice, the bond then no longer follows the Boltzmann ratio at the lattice temperature. This departure is gradual and begins already at smaller cross-sections.

Numbers in the example were calculated in double precision.
